# Why a Zero-Resistance Line Still Dissipates Microwaves: a program that tests the result

```python
"""Surface resistance of a thick local superconductor at low frequency:
    Rs = mu0^2 omega^2 lambda^3 sigma1 / 2,  for s = sigma1/sigma2 << 1.
Fields vary as exp(+i omega t); sigma = sigma1 - i sigma2,
sigma2 = 1/(mu0 omega lambda^2). lambda: penetration depth,
sigma1: dissipative conductivity, sigma_n: normal-state conductivity.
The formula is tested against time integration of the two current channels
and a finite-difference solution of the field equation. The example takes
sigma1 and lambda from the Mattis-Bardeen integrals of a dirty superconductor.
"""
import numpy as np
from scipy.constants import mu_0, epsilon_0, hbar, h as planck, k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import k0


def rs_formula(omega, lam, sigma1):
    return 0.5 * mu_0**2 * omega**2 * lam**3 * sigma1


def solve_slab(omega, lam, sigma1, thickness, cells=6000):
    """Finite differences for H'' = k^2 H, H(front)=1, H(rear)=0.
    Returns resistance from the heat integral and the front impedance E/H."""
    step = thickness / cells
    k_squared = 1 / lam**2 + 1j * omega * mu_0 * sigma1
    bands = np.zeros((3, cells - 1), complex)
    bands[0, 1:] = 1
    bands[1] = -2 - k_squared * step**2
    bands[2, :-1] = 1
    rhs = np.zeros(cells - 1, complex)
    rhs[0] = -1
    field_h = np.concatenate(([1], solve_banded((1, 1), bands, rhs), [0]))
    sigma = sigma1 - 1j / (mu_0 * omega * lam**2)
    field_e = -np.diff(field_h) / step / sigma
    heat_resistance = sigma1 * np.sum(abs(field_e)**2) * step
    slope = (-3 * field_h[0] + 4 * field_h[1] - field_h[2]) / (2 * step)
    return heat_resistance, -slope / sigma


def mattis_bardeen(omega, gap, temperature):
    """sigma1/sigma_n and sigma2/sigma_n for hbar*omega < 2*gap."""
    w, t = hbar * omega / gap, k_B * temperature / gap

    def fermi(energy):
        return 1 / (np.exp(energy / t) + 1)

    def thermal(u):
        en = np.cosh(u)
        return ((fermi(en) - fermi(en + w)) * (en**2 + 1 + w * en)
                / np.sqrt((en + w)**2 - 1))

    def condensate(theta):
        en = 1 - w / 2 + w / 2 * np.sin(theta)
        return ((1 - 2 * fermi(en + w)) * (en**2 + 1 + w * en)
                / np.sqrt((1 + en) * (1 + en + w)))

    part1 = quad(thermal, 0, np.arccosh(1 + 40 * t), limit=300, epsabs=0,
                 epsrel=1e-9)[0]
    part2 = quad(condensate, -np.pi / 2, np.pi / 2, epsrel=1e-10)[0]
    return 2 / w * part1, part2 / w


def sigma1_cold(omega, gap, temperature):
    """Limiting form of sigma1/sigma_n for hbar*omega, k_B*T << gap."""
    y = hbar * omega / (2 * k_B * temperature)
    return (4 * gap / (hbar * omega) * np.exp(-gap / (k_B * temperature))
            * np.sinh(y) * k0(y))


def lambda_dirty(sigma_n, gap, temperature):
    return np.sqrt(hbar / (np.pi * mu_0 * sigma_n * gap
                           * np.tanh(gap / (2 * k_B * temperature))))


def lambda_any_path(sigma_n, tau, gap, temperature, terms=400000):
    """Local penetration depth at any scattering time, by Matsubara sum."""
    matsubara = np.pi * k_B * temperature * (2 * np.arange(terms) + 1)
    root = np.sqrt(matsubara**2 + gap**2)
    fraction = 2 * np.pi * k_B * temperature * np.sum(
        gap**2 / (root**2 * (root + hbar / (2 * tau))))
    return np.sqrt(tau / (mu_0 * sigma_n * fraction))


def film_impedance(omega, sigma, thickness):
    k = np.sqrt(1j * omega * mu_0 * sigma)
    return k / sigma / np.tanh(k * thickness)


def attenuation(omega, z_film, spacing, eps_r, loss_tangent=0.0):
    """Np/m of a wide strip over a ground plane; the width cancels."""
    series = 2 * z_film + 1j * omega * mu_0 * spacing
    shunt = 1j * omega * epsilon_0 * eps_r * (1 - 1j * loss_tangent) / spacing
    return np.sqrt(series * shunt).real


# ---- Example inputs: rough typical values for a niobium thin-film line ----
temperature, t_c, frequency = 4.2, 9.2, 10e9
gap, resistivity, thickness = 1.5e-3 * q_e, 6e-8, 300e-9
spacing, eps_r, loss_tangent = 200e-9, 4.0, 1e-3
width, current = 5e-6, 1e-3
rho_times_path, fermi_speed = 4e-16, 3e5
omega, sigma_n = 2 * np.pi * frequency, 1 / resistivity

ratio1, ratio2 = mattis_bardeen(omega, gap, temperature)
sigma1, sigma2 = ratio1 * sigma_n, ratio2 * sigma_n
lam = 1 / np.sqrt(mu_0 * omega * sigma2)
s = sigma1 / sigma2
rs = rs_formula(omega, lam, sigma1)

# ---- Two parallel channels in time ----
# Units: time 1/omega, current density J0, field mu0 lam^2 omega J0,
# energy density mu0 lam^2 J0^2.
s_test = 0.05


def channels(drive):
    def rates(time, state):
        j_super = state[0]
        j_normal = drive(time) - j_super
        e_field = j_normal / s_test
        return [e_field, j_normal * e_field, j_super * e_field]
    return rates


marks = [4 * np.pi, 6 * np.pi]
ac = solve_ivp(channels(np.cos), (0, marks[1]), [0, 0, 0], t_eval=marks,
               method="Radau", rtol=1e-8, atol=1e-11)
heat_ac, work_super = (ac.y[1:, 1] - ac.y[1:, 0]) / (2 * np.pi)
assert abs(heat_ac / (s_test / 2) - 1) < 2 * s_test**2   # next order is s^2
assert abs(work_super) < 1e-4 * heat_ac
dc = solve_ivp(channels(lambda time: 1.0), (0, 20 * s_test), [0, 0, 0],
               method="Radau", rtol=1e-8, atol=1e-11)
e_left = (1 - dc.y[0, -1]) / s_test
heat_dc, stored_dc = dc.y[1:, -1]
assert abs(e_left) * s_test < 1e-6              # initial field is 1/s_test
assert abs(heat_dc / 0.5 - 1) < 1e-4            # switching heat, free of sigma1
assert abs(stored_dc / 0.5 - 1) < 1e-4          # kinetic energy of superfluid

# ---- Field equation in a thick slab: heat, energy flow, powers, correction ----
deep = 20 * lam
rs_heat, z_flow = solve_slab(omega, lam, sigma1, deep)
assert abs(rs_heat / rs - 1) < 1e-4
assert abs(z_flow.real / rs - 1) < 1e-4
assert abs(z_flow.imag / (mu_0 * omega * lam) - 1) < 1e-4
gain_omega = solve_slab(2 * omega, lam, sigma1, deep)[0] / rs_heat
gain_lambda = solve_slab(omega, 2 * lam, sigma1, 2 * deep)[0] / rs_heat
gain_sigma = solve_slab(omega, lam, 2 * sigma1, deep)[0] / rs_heat
assert abs(gain_omega / 4 - 1) < 1e-3
assert abs(gain_lambda / 8 - 1) < 1e-3
assert abs(gain_sigma / 2 - 1) < 1e-3
lossy_sigma1 = 0.1 * sigma2
lossy_ratio = (solve_slab(omega, lam, lossy_sigma1, deep)[0]
               / rs_formula(omega, lam, lossy_sigma1))
correction = (1 - lossy_ratio) / 0.1**2
assert abs(correction / (5 / 8) - 1) < 0.02     # next term is about 0.8 percent

# ---- Finite film: formula against the field equation, two thicknesses ----
def film_factor(x):
    return 1 / np.tanh(x) + x / np.sinh(x)**2


for d in (lam, thickness):
    numeric = solve_slab(omega, lam, sigma1, d)[0] / rs
    assert abs(numeric / film_factor(d / lam) - 1) < 1e-3

# ---- Microscopic conductivities against their limiting forms ----
cold_t, cold_omega = gap / (20 * k_B), gap / (100 * hbar)
cold_ratio = mattis_bardeen(cold_omega, gap, cold_t)[0]
assert abs(cold_ratio / sigma1_cold(cold_omega, gap, cold_t) - 1) < 0.03
assert abs(lam / lambda_dirty(sigma_n, gap, temperature) - 1) < 5e-3
tau_short = 1e-4 * hbar / gap
assert abs(lambda_any_path(sigma_n, tau_short, gap, temperature)
           / lambda_dirty(sigma_n, gap, temperature) - 1) < 2e-3

# ---- Line attenuation: complex propagation constant and low-loss form ----
z_super = film_impedance(omega, sigma1 - 1j * sigma2, thickness)
alpha_super = attenuation(omega, z_super, spacing, eps_r)
z0_width = np.sqrt((mu_0 * spacing + 2 * z_super.imag / omega)
                   * spacing / (epsilon_0 * eps_r))
alpha_low_loss = z_super.real / z0_width
assert abs(alpha_low_loss / alpha_super - 1) < 1e-3
alpha_total = attenuation(omega, z_super, spacing, eps_r, loss_tangent)
alpha_normal = attenuation(omega, film_impedance(omega, sigma_n, thickness),
                           spacing, eps_r)
decibel = 20 / np.log(10)

# ---- Sizes of neglected effects ----
path = rho_times_path / resistivity
tau = path / fermi_speed
xi0 = hbar * fermi_speed / (np.pi * gap)
kernel_range = 1 / (1 / xi0 + 1 / path)
lam_path = lambda_any_path(sigma_n, tau, gap, temperature)


def rs_micro(om, gap_value, temp, conductivity):
    r1, r2 = mattis_bardeen(om, gap_value, temp)
    depth = 1 / np.sqrt(mu_0 * om * r2 * conductivity)
    return rs_formula(om, depth, r1 * conductivity)


exponent = np.log(rs_micro(1.05 * omega, gap, temperature, sigma_n)
                  / rs_micro(omega / 1.05, gap, temperature, sigma_n)) \
    / (2 * np.log(1.05))
assert 1 < exponent < 2
h_surface = current / width
e_surface = mu_0 * omega * lam * h_surface

print(f"Inputs: T = {temperature} K, Tc = {t_c} K, f = {frequency/1e9:.0f} GHz")
print(f"Inputs: gap = {gap/q_e*1e3:.2f} meV, rho_n = {resistivity*1e8:.1f} uOhm cm")
print(f"Inputs: film {thickness*1e9:.0f} nm, dielectric {spacing*1e9:.0f} nm,"
      f" eps_r = {eps_r}, tan delta = {loss_tangent}")
print(f"Inputs: strip {width*1e6:.0f} um, peak current {current*1e3:.0f} mA")
print(f"Inputs: rho*path = {rho_times_path:.1e} Ohm m2, vF = {fermi_speed:.1e} m/s")
print(f"omega = {omega:.4e} rad/s, mu0*omega = {mu_0*omega:.4e} Ohm/m")
print(f"gap/kT = {gap/(k_B*temperature):.3f}, hbar*omega/gap = {hbar*omega/gap:.4f}")
print(f"sigma_n = {sigma_n:.3e} S/m")
print(f"sigma1/sigma_n: quadrature {ratio1:.4f},"
      f" cold form {sigma1_cold(omega, gap, temperature):.4f}")
print(f"(T/Tc)^4 normal fraction = {(temperature/t_c)**4:.4f}")
print(f"sigma1 = {sigma1:.3e} S/m, sigma2 = {sigma2:.3e} S/m, s = {s:.5f}")
print(f"lambda: quadrature {lam*1e9:.2f} nm,"
      f" dirty formula {lambda_dirty(sigma_n, gap, temperature)*1e9:.2f} nm")
print(f"field decay time mu0*lambda^2*sigma1 = {mu_0*lam**2*sigma1*1e15:.1f} fs")
print(f"Rs formula = {rs*1e6:.3f} uOhm")
print(f"Rs field equation: heat {rs_heat*1e6:.3f}, flow {z_flow.real*1e6:.3f} uOhm")
print(f"Reactance mu0*omega*lambda = {mu_0*omega*lam*1e3:.3f} mOhm")
print(f"Rs thick normal state = {np.sqrt(mu_0*omega/(2*sigma_n))*1e3:.2f} mOhm")
print(f"Rs gain on doubling omega {gain_omega:.4f}, lambda {gain_lambda:.4f},"
      f" sigma1 {gain_sigma:.4f}")
print(f"Correction coefficient of s^2 at s = 0.1: {correction:.4f} (5/8 = {5/8})")
print(f"Time test s = {s_test}: ac heat {heat_ac:.6f}, s/2 = {s_test/2:.6f},"
      f" superfluid work {work_super:.1e} (scaled)")
print(f"Time test dc: heat {heat_dc:.6f}, stored energy {stored_dc:.6f}"
      f" (units mu0 lambda^2 J0^2), field left/initial {abs(e_left)*s_test:.1e}")
print(f"Surface H = {h_surface:.0f} A/m, B = {mu_0*h_surface*1e3:.3f} mT,"
      f" E = {e_surface:.3f} V/m")
print(f"Heat per area = {0.5*rs*h_surface**2:.4f} W/m2")
print(f"Film: d/lambda = {thickness/lam:.3f},"
      f" factor {film_factor(thickness/lam):.4f}, Rs = {z_super.real*1e6:.3f} uOhm")
print(f"Wide-strip line impedance times width = {z0_width*1e6:.2f} Ohm um,"
      f" Z0 = {z0_width/width:.2f} Ohm")
print(f"Wide-strip attenuation, superconductor = {alpha_super:.4f} Np/m"
      f" = {alpha_super*decibel:.3f} dB/m")
print(f"Wide-strip attenuation added by dielectric = {(alpha_total-alpha_super)*decibel:.3f} dB/m")
print(f"Wide-strip attenuation, normal-state line = {alpha_normal*decibel/1e3:.2f} dB/mm")
print(f"Mean free path = {path*1e9:.2f} nm, xi0 = {xi0*1e9:.1f} nm,"
      f" kernel range/lambda = {kernel_range/lam:.3f}")
print(f"lambda at this mean free path = {lam_path*1e9:.2f} nm,"
      f" lambda^3 ratio {(lam_path/lam)**3:.3f}")
print(f"omega*tau = {omega*tau:.2e}, displacement/supercurrent ="
      f" {omega*epsilon_0/sigma2:.1e}")
print(f"Pair-breaking frequency 2*gap/h = {2*gap/planck/1e9:.0f} GHz")
print(f"Local frequency exponent of Rs with microscopic sigma1 = {exponent:.3f}")
print(f"Rs for gap 5% lower {rs_micro(omega, .95*gap, temperature, sigma_n)*1e6:.2f},"
      f" 5% higher {rs_micro(omega, 1.05*gap, temperature, sigma_n)*1e6:.2f} uOhm")
print(f"Rs at half the resistivity (dirty limit) ="
      f" {rs_micro(omega, gap, temperature, 2*sigma_n)*1e6:.3f} uOhm")
print(f"Rs at 2 K, same gap = {rs_micro(omega, gap, 2.0, sigma_n)*1e6:.4f} uOhm")
print("verified")
```

Running it gives:

```
Inputs: T = 4.2 K, Tc = 9.2 K, f = 10 GHz
Inputs: gap = 1.50 meV, rho_n = 6.0 uOhm cm
Inputs: film 300 nm, dielectric 200 nm, eps_r = 4.0, tan delta = 0.001
Inputs: strip 5 um, peak current 1 mA
Inputs: rho*path = 4.0e-16 Ohm m2, vF = 3.0e+05 m/s
omega = 6.2832e+10 rad/s, mu0*omega = 7.8957e+04 Ohm/m
gap/kT = 4.144, hbar*omega/gap = 0.0276
sigma_n = 1.667e+07 S/m
sigma1/sigma_n: quadrature 0.3996, cold form 0.3920
(T/Tc)^4 normal fraction = 0.0434
sigma1 = 6.661e+06 S/m, sigma2 = 1.843e+09 S/m, s = 0.00361
lambda: quadrature 82.90 nm, dirty formula 82.97 nm
field decay time mu0*lambda^2*sigma1 = 57.5 fs
Rs formula = 11.828 uOhm
Rs field equation: heat 11.828, flow 11.828 uOhm
Reactance mu0*omega*lambda = 6.545 mOhm
Rs thick normal state = 48.67 mOhm
Rs gain on doubling omega 3.9999, lambda 7.9990, sigma1 2.0000
Correction coefficient of s^2 at s = 0.1: 0.6203 (5/8 = 0.625)
Time test s = 0.05: ac heat 0.024938, s/2 = 0.025000, superfluid work -1.3e-10 (scaled)
Time test dc: heat 0.500000, stored energy 0.500000 (units mu0 lambda^2 J0^2), field left/initial 2.1e-09
Surface H = 200 A/m, B = 0.251 mT, E = 1.309 V/m
Heat per area = 0.2366 W/m2
Film: d/lambda = 3.619, factor 1.0119, Rs = 11.968 uOhm
Wide-strip line impedance times width = 50.97 Ohm um, Z0 = 10.19 Ohm
Wide-strip attenuation, superconductor = 0.2348 Np/m = 2.040 dB/m
Wide-strip attenuation added by dielectric = 2.463 dB/m
Wide-strip attenuation, normal-state line = 12.46 dB/mm
Mean free path = 6.67 nm, xi0 = 41.9 nm, kernel range/lambda = 0.069
lambda at this mean free path = 92.66 nm, lambda^3 ratio 1.396
omega*tau = 1.40e-03, displacement/supercurrent = 3.0e-10
Pair-breaking frequency 2*gap/h = 725 GHz
Local frequency exponent of Rs with microscopic sigma1 = 1.681
Rs for gap 5% lower 15.04, 5% higher 9.32 uOhm
Rs at half the resistivity (dirty limit) = 8.364 uOhm
Rs at 2 K, same gap = 0.1892 uOhm
verified
```
